# Displacive excitation: how carrier lifetime sets the phase of a coherent phonon

## Model, conventions and result

A short light pulse creates carriers in a crystalline film. The carriers shift the positions at which the atoms would rest, and this sets the lattice ringing. The phase of the ringing depends on how fast the carriers disappear.

The system is a model memory film with assumed point group $3m$. It has a fully symmetric optical mode $A_1$ and a degenerate pair of modes $E$. The film is excited uniformly, so every cell moves alike.

These conventions hold throughout:

- $Q$ is a mass-weighted mode coordinate, so the kinetic energy is $\dot Q^2/2$. It is measured from the rest position without extra carriers.
- $\Omega$ is the undamped angular frequency, and the friction term is $2\gamma\dot Q$ with $0\le\gamma<\Omega$. Free ringing then decays as $e^{-\gamma t}$ at the angular frequency $\omega=\sqrt{\Omega^2-\gamma^2}$.
- The excess carrier density is $n(t)=n_0e^{-\beta t}$ for $t>0$ and zero before, with $\beta>0$. The carrier lifetime is $1/\beta$.
- The force is linear in the density, with $F_0>0$ its value just after $t=0$. The opposite sign of $F_0$ reverses the sign of $Q$.

The equation of motion for the driven mode is

$$\ddot Q+2\gamma\dot Q+\Omega^2Q=F_0e^{-\beta t},\qquad Q(0)=\dot Q(0)=0 .$$

With the abbreviation $b=\beta-\gamma$, its solution for $t>0$ is

$$Q(t)=\frac{F_0}{\omega^2+b^2}\left[e^{-\beta t}-e^{-\gamma t}\left(\cos\omega t-\frac{b}{\omega}\sin\omega t\right)\right].\tag{1}$$

The oscillating part is proportional to $-e^{-\gamma t}\cos(\omega t+\varphi)$, where

$$\tan\varphi=\frac{\beta-\gamma}{\omega},\qquad -\frac{\pi}{2}<\varphi<\frac{\pi}{2}.\tag{2}$$

In the weak-damping limit $\gamma\to0$ this becomes

$$Q(t)=\frac{F_0}{\Omega^2+\beta^2}\left[e^{-\beta t}-\cos\Omega t+\frac{\beta}{\Omega}\sin\Omega t\right],\qquad \tan\varphi=\frac{\beta}{\Omega}.\tag{3}$$

The second part of the result is a selection rule: a force that depends on the carrier density alone drives only fully symmetric modes from rest.

## Derivation 1: energy symmetry and matched solutions

### Which modes feel the force

Collect the coordinates of one mode, or of one degenerate set, in a vector $\mathbf Q$. To first order in the density, with the mode frequency held fixed, the energy is

$$E(n,\mathbf Q)=E_0(n)+\tfrac12\Omega^2|\mathbf Q|^2-n\,\boldsymbol\kappa\cdot\mathbf Q .$$

The force from the carriers is therefore $n\boldsymbol\kappa$.

A symmetry operation $R$ of the crystal turns $\mathbf Q$ into $D(R)\mathbf Q$, where $D(R)$ is an orthogonal matrix. It leaves the uniform scalar density $n$ unchanged. The energy must also be unchanged, so $\boldsymbol\kappa\cdot D(R)\mathbf Q=\boldsymbol\kappa\cdot\mathbf Q$ for every $\mathbf Q$. This gives

$$D(R)\boldsymbol\kappa=\boldsymbol\kappa\quad\text{for every }R .$$

If $\boldsymbol\kappa$ is nonzero, it spans a one-dimensional space that no operation changes. A mode set belongs to an irreducible representation, which has no smaller invariant subspace. That space must then be the whole representation, and every $D(R)$ equals 1. The mode is fully symmetric.

The $E$ pair shows the rule at work. For a rotation $C$ by a third of a turn,

$$D(C)=\begin{pmatrix}-\tfrac12&-\tfrac{\sqrt3}{2}\\ \tfrac{\sqrt3}{2}&-\tfrac12\end{pmatrix},\qquad \det\,[D(C)-1]=3 .$$

The determinant is nonzero, so $[D(C)-1]\boldsymbol\kappa=0$ has only the solution $\boldsymbol\kappa=0$. For the $A_1$ mode symmetry permits a nonzero $\kappa$, and $F_0=\kappa n_0$.

### How the driven mode moves

Try a solution that follows the force, $Q_p=Ce^{-\beta t}$. Insertion in the equation of motion gives

$$C(\beta^2-2\gamma\beta+\Omega^2)=F_0 .$$

Since $\Omega^2=\omega^2+\gamma^2$, the bracket equals $\omega^2+(\beta-\gamma)^2=\omega^2+b^2$. It is positive, so

$$C=\frac{F_0}{\omega^2+b^2}.$$

Add the general free motion:

$$Q=Ce^{-\beta t}+e^{-\gamma t}(A\cos\omega t+B\sin\omega t).$$

The force is finite, so neither position nor velocity jumps at $t=0$. The two starting conditions are

$$C+A=0,\qquad -\beta C-\gamma A+\omega B=0 .$$

They give $A=-C$ and $B=C(\beta-\gamma)/\omega=Cb/\omega$, which is equation (1).

To read off the phase, expand

$$-\cos(\omega t+\varphi)=-\cos\varphi\cos\omega t+\sin\varphi\sin\omega t .$$

Comparison with $-\cos\omega t+(b/\omega)\sin\omega t$ gives $\tan\varphi=b/\omega$, with $\cos\varphi>0$. The ringing part is

$$Q_{\rm ring}=-\frac{F_0}{\omega\sqrt{\omega^2+b^2}}\,e^{-\gamma t}\cos(\omega t+\varphi)=-\frac{F_0}{\omega^2}\cos\varphi\;e^{-\gamma t}\cos(\omega t+\varphi).\tag{4}$$

## Derivation 2: trajectory symmetry and summed impulses

### Which modes can start moving

This argument uses the motion itself and needs no expansion of the energy. Suppose that the equations of motion keep their form under every crystal symmetry operation and contain the carriers only through $n(t)$. The film starts at $\mathbf Q=0$ with zero velocity, a state that no operation changes.

If $\mathbf Q(t)$ is the trajectory, then $D(R)\mathbf Q(t)$ obeys the same equations with the same start. When the initial-value problem has a unique solution, the two trajectories coincide. Averaging over all $g$ operations of the point group gives

$$\mathbf Q(t)=\frac1g\sum_R D(R)\,\mathbf Q(t).$$

By the orthogonality theorem for irreducible representations, the sum of the matrices vanishes unless the representation is the fully symmetric one. For the $E$ pair the six matrices come from three rotations and their products with the mirror matrix $\mathrm{diag}(1,-1)$, and they add to zero. Hence $\mathbf Q(t)=0$ for that pair at all times. For $A_1$ the average is 1, and motion is allowed.

### How the impulses add

For the allowed mode, combine velocity and position in one complex quantity:

$$Z=\dot Q+(\gamma+i\omega)Q .$$

Its imaginary part is $\omega Q$. Differentiation and the equation of motion give

$$\dot Z=(-\gamma+i\omega)Z+F(t).$$

A force acting during $dt'$ adds $F(t')\,dt'$ to $Z$. That contribution then rotates and decays freely until time $t$. From rest, the sum of all contributions is

$$Z(t)=\int_0^t e^{(-\gamma+i\omega)(t-t')}F_0e^{-\beta t'}\,dt'
=F_0\,\frac{e^{(-\gamma+i\omega)t}-e^{-\beta t}}{b+i\omega}.\tag{5}$$

Use $1/(b+i\omega)=(b-i\omega)/(\omega^2+b^2)$ and take the imaginary part:

$$\omega Q=\frac{F_0}{\omega^2+b^2}\left[e^{-\gamma t}(b\sin\omega t-\omega\cos\omega t)+\omega e^{-\beta t}\right].$$

Division by $\omega$ gives equation (1) again.

The phase follows directly from the denominator in equation (5). Write $b+i\omega=\sqrt{\omega^2+b^2}\,e^{i\theta}$ with $0<\theta<\pi$. The ringing term is proportional to $\sin(\omega t-\theta)$. With $\varphi=\pi/2-\theta$ this equals $-\cos(\omega t+\varphi)$, and $\tan\varphi=\cot\theta=b/\omega$.

## The two limits

**Long-lived carriers.** Let $\gamma\to0$ and $\beta\to0$ at fixed $F_0$. Then $\varphi\to0$ and

$$Q\to\frac{F_0}{\Omega^2}(1-\cos\Omega t).$$

The lattice swings as a cosine about a displaced position.

**Impulsive force.** Let $\beta\to\infty$ while the total impulse $J=F_0/\beta$ stays fixed. The cosine coefficient in equation (1) tends to zero, and the sine coefficient tends to $J/\omega$. For $t>0$,

$$Q\to\frac{J}{\omega}e^{-\gamma t}\sin\omega t,\qquad \varphi\to\frac{\pi}{2}.$$

The lattice receives a kick at its original rest position and swings as a sine.

## What each route assumes

Both routes to equation (1) assume a linear oscillator with constant $\omega$ and $\gamma$, a start from rest, and a force that switches on abruptly and decays with a single rate. The other premises differ:

| Step | Derivation 1 | Derivation 2 |
|---|---|---|
| Selection rule | Invariant energy, expanded to first order in $n$ and $\mathbf Q$ for the coupling | Symmetric equations of motion, symmetric start, unique solution |
| Time course | A trial function that matches the exponential force | Superposition of impulse responses |
| Use of the start | Fixes two constants | Sets $Z(0)=0$ |

Superposition also shows what a finite pulse does. Let the carriers be created at a constant rate during a width $w$ centred on $t=0$, with the same total number, and set $\gamma=0$. Carriers created at time $u$ produce ringing proportional to $-\cos[\omega(t-u)+\varphi]$. After the pulse, the average over $u$ is

$$-\frac1w\int_{-w/2}^{w/2}\cos[\omega(t-u)+\varphi]\,du=-\frac{\sin(\omega w/2)}{\omega w/2}\cos(\omega t+\varphi).$$

For $w$ shorter than one period the factor is positive, so the pulse lowers the amplitude and leaves the phase unchanged.

## Worked example: from phase to carrier lifetime

Take an assumed ringing period $2\pi/\omega$ of 320 fs, which is a frequency of 3.12 × 10¹² Hz, and an assumed amplitude decay time $1/\gamma$ of 10000 fs. Equations (2) and (4) give the table below for three assumed carrier lifetimes. The time $t_0$ is the first zero of the ringing part after $t=0$:

$$t_0=\frac{\pi/2-\varphi}{\omega}.$$

| Lifetime $1/\beta$ (fs) | $\varphi$ (degrees) | $t_0$ (fs) | Ringing amplitude at $t=0$, in units of $F_0/\omega^2$ |
|---|---|---|---|
| 5000 | 0.292 | 79.7 | 1.00 |
| 50 | 45.4 | 39.7 | 0.702 |
| 5 | 84.4 | 4.99 | 0.0978 |

At fixed $F_0$ and for $\beta>\gamma$, as in all three rows, a shorter carrier lifetime moves the phase towards the sine limit and reduces the ringing.

The relation can be inverted. Since $\tan\varphi=\cot\omega t_0$,

$$\beta=\gamma+\omega\cot\omega t_0 .$$

Suppose that the exponential background has been subtracted from a displacement trace, and that the first zero of the remaining oscillation lies at 50 fs. With the same period and damping, the carrier lifetime in the model is 75.6 fs.

For an assumed pulse width $w$ of 60 fs, the finite-pulse factor at $\gamma=0$ and the same period is 0.943.